\section*{Premises and notation}

I describe oxygen vacancies in a resistive-switching oxide by their occupation $c$, the fraction of oxygen sites that are vacant. I use the following premises.

\begin{enumerate}
\item The oxygen sites lie on planes normal to $x$, a distance $a$ apart, and each site has one neighbour in each adjacent plane. The mean occupation of plane $i$ is $c_i(t)$. Vacancies are neither created nor destroyed.
\item A vacancy cannot hop onto a site that is already vacant. This exclusion is the crowding in the problem.
\item The temperature $T$ and the electric field $E>0$, which points along $+x$, are prescribed and uniform. A vacancy carries the charge $Q>0$. The saddle point of a hop lies midway between planes, so the field lowers the barrier $W$ by $QEa/2$ for a hop along $+x$ and raises it by the same amount for a hop along $-x$.
\item The mean of a product of occupations on neighbouring planes is replaced by the product of the means.
\item The occupation varies smoothly, over a length $\ell$ with $(a/\ell)^2\ll 1$.
\item The sample is unbounded, with $c\to c_1$ as $x\to-\infty$ and $c\to c_2$ as $x\to+\infty$, where $0\le c_1<c_2\le 1$.
\end{enumerate}

With the attempt frequency $\nu$, premise 3 gives the hop rates along $+x$ and $-x$:
\begin{equation}
p=\Gamma e^{u},\qquad q=\Gamma e^{-u},\qquad
\Gamma=\nu e^{-W/k_BT},\qquad u=\frac{QEa}{2k_BT}.
\label{rates}
\end{equation}

\section*{From hops to the transport equation}

A hop from plane $i$ to plane $i+1$ needs a vacancy at its start and an occupied oxygen site at its end. With premise 4, the net number of hops per site and unit time between these planes is
\begin{equation}
J_{i+1/2}=p\,c_i(1-c_{i+1})-q\,c_{i+1}(1-c_i).
\label{hopflux}
\end{equation}
Hops within a plane leave its mean occupation unchanged. Conservation therefore reads
\begin{equation}
\frac{dc_i}{dt}=J_{i-1/2}-J_{i+1/2}.
\label{latticebalance}
\end{equation}

I split \eqref{hopflux} into parts that are even and odd under exchange of the two planes:
\begin{equation}
J_{i+1/2}=(p-q)\left[\frac{c_i+c_{i+1}}{2}-c_ic_{i+1}\right]
-\frac{p+q}{2}\,(c_{i+1}-c_i).
\end{equation}
Now let $x$ be the midpoint between the planes, so that $c_i=c(x-a/2)$ and $c_{i+1}=c(x+a/2)$. Taylor expansion gives
\begin{align}
\frac{c_i+c_{i+1}}{2}&=c+\frac{a^2}{8}c_{xx}+\dots,\\
c_{i+1}-c_i&=a\,c_x+\frac{a^3}{24}c_{xxx}+\dots,\\
c_ic_{i+1}&=c^2+\frac{a^2}{4}\left(c\,c_{xx}-c_x^2\right)+\dots .
\end{align}
Through third order in $a$, the hop flux is then
\begin{align}
J={}&(p-q)\,c(1-c)-\frac{p+q}{2}\,a\,c_x\nonumber\\
&+(p-q)a^2\left[\frac{(1-2c)c_{xx}}{8}+\frac{c_x^2}{4}\right]
-\frac{(p+q)a^3}{48}\,c_{xxx}.
\label{expandedflux}
\end{align}
Each derivative brings a factor of order $1/\ell$. The third term is therefore of order $(a/\ell)^2$ relative to the drift scale $p-q$, and the fourth is of order $(a/\ell)^2$ relative to the diffusion term. By premise 5 I drop both. The difference of fluxes in \eqref{latticebalance} is $-aJ_x-a^3J_{xxx}/24-\dots$, and its second term is dropped on the same ground. What remains is
\begin{equation}
c_t+\left[v\,c(1-c)\right]_x=D\,c_{xx},
\label{pde}
\end{equation}
with the coefficients
\begin{equation}
v=a(p-q)=2a\Gamma\sinh u,\qquad
D=\frac{a^2(p+q)}{2}=a^2\Gamma\cosh u.
\label{coefficients}
\end{equation}
Since $u>0$, the drift velocity $v$ of an isolated vacancy is positive.

\section*{The speed of a front}

I look for a front of fixed shape, $c(x,t)=f(\xi)$ with $\xi=x-st$, where $s$ is an unknown constant speed and $f$ is smooth. Then $c_t=-sf'$ and $c_x=f'$, and \eqref{pde} becomes
\begin{equation}
-sf'+\left[v f(1-f)\right]'=Df''.
\end{equation}
Every term is a derivative, so one integration gives, with a constant $K$,
\begin{equation}
Df'=v f(1-f)-sf+K.
\label{firstintegral}
\end{equation}

At either end $f$ tends to a constant, so the right-hand side of \eqref{firstintegral} has a limit, and hence $f'$ has one too. A nonzero limit of $f'$ would make $f$ grow without bound. Therefore $f'\to0$ at both ends, and
\begin{equation}
K=sc_1-vc_1(1-c_1)=sc_2-vc_2(1-c_2).
\label{ends}
\end{equation}
The second equality fixes the speed:
\begin{equation}
s=\frac{v c_2(1-c_2)-v c_1(1-c_1)}{c_2-c_1}
=v\,\frac{(c_2-c_1)-(c_2^2-c_1^2)}{c_2-c_1}
=v(1-c_1-c_2).
\label{speed}
\end{equation}
I put this back into the first expression for $K$ and find
\begin{equation}
K=vc_1\left[(1-c_1-c_2)-(1-c_1)\right]=-v c_1c_2.
\end{equation}

The speed also follows from counting vacancies. In a window $-L<x<L$, the integrated occupation of the moving front changes at the rate
\begin{equation}
\frac{d}{dt}\int_{-L}^{L}f(x-st)\,dx
=-s\left[f(L-st)-f(-L-st)\right]\longrightarrow -s(c_2-c_1)
\end{equation}
as $L\to\infty$ at fixed $t$. The diffusive flux vanishes at the distant ends, so this rate equals the inflow $vc_1(1-c_1)$ minus the outflow $vc_2(1-c_2)$. That balance is \eqref{speed} again.

The sign of $s$ is the sign of $1-c_1-c_2$. The front moves with the vacancy drift for $c_1+c_2<1$, stands still for $c_1+c_2=1$, and moves against the drift for $c_1+c_2>1$. Since $0\le c\le1$ and $v>0$, the drift flux $vc(1-c)$ is nowhere negative in any of the three cases. The front speed is the ratio of a flux difference to an occupation difference.

\section*{The shape of the front}

With $s$ and $K$ inserted, the right-hand side of \eqref{firstintegral} factorises:
\begin{equation}
Df'=v\left[-f^2+(c_1+c_2)f-c_1c_2\right]=v(f-c_1)(c_2-f).
\label{factorised}
\end{equation}

Before dividing by the factors I need to know that they do not vanish. The constants $c_1$ and $c_2$ are themselves solutions of \eqref{factorised}. Its right-hand side is a polynomial in $f$, so solutions through a given point are unique, and a nonconstant solution can neither touch nor cross these two values. A solution that lies above $c_2$ at one point stays above it and cannot reach $c_1$ on the left. A solution that lies below $c_1$ at one point stays below it and cannot reach $c_2$ on the right. Hence $c_1<f<c_2$ at every finite $\xi$, and by \eqref{factorised} $f$ rises monotonically.

I can now separate the variables and use partial fractions:
\begin{equation}
\frac{1}{c_2-c_1}\left[\frac{1}{f-c_1}+\frac{1}{c_2-f}\right]df=\frac{v}{D}\,d\xi.
\end{equation}
I choose the origin of $\xi$ at the point where $f=(c_1+c_2)/2$. The logarithm below vanishes there, so integration from that point gives
\begin{equation}
\ln\frac{f-c_1}{c_2-f}=\theta,\qquad \theta=\frac{v(c_2-c_1)}{D}\,\xi.
\label{logform}
\end{equation}
Solving for $f$, I obtain
\begin{equation}
f=\frac{c_1+c_2e^{\theta}}{1+e^{\theta}}
=\frac{c_1+c_2}{2}+\frac{c_2-c_1}{2}\,\frac{e^{\theta}-1}{e^{\theta}+1}.
\end{equation}
The last fraction is $\tanh(\theta/2)$. The front is therefore
\begin{equation}
\boxed{\;
\begin{aligned}
c(x,t)&=\frac{c_1+c_2}{2}+\frac{c_2-c_1}{2}
\tanh\left[\frac{v(c_2-c_1)(x-st)}{2D}\right],\\
s&=v(1-c_1-c_2).
\end{aligned}\;}
\label{front}
\end{equation}
The derivation shows that this profile is unique up to a shift of the origin.

As a check I substitute it into \eqref{pde}. Let $m=(c_1+c_2)/2$, $h=(c_2-c_1)/2$ and $\tau=\tanh(\xi/\ell)$, where I now fix the length of premise 5 as
\begin{equation}
\ell=\frac{2D}{v(c_2-c_1)}=\frac{D}{vh}.
\label{length}
\end{equation}
Then $f=m+h\tau$ and $f'=h(1-\tau^2)/\ell$. Because $s=v(1-2m)$, the left-hand side of \eqref{pde} is
\begin{equation}
\left[-s+v(1-2f)\right]f'=-2vh\tau f'=-\frac{2vh^2}{\ell}\,\tau(1-\tau^2).
\end{equation}
The right-hand side is $Df''=-2Dh\tau(1-\tau^2)/\ell^2$. The two agree because $vh=D/\ell$.

\section*{Why the dense side must be downstream}

Suppose instead that the left plateau $b_-$ is higher than the right plateau $b_+$. The steps up to \eqref{factorised} do not use the order of the plateaus, so they give $Df'=v(f-b_-)(b_+-f)$. For $b_+<f<b_-$ both factors are negative and $f'>0$. A profile that falls from $b_-$ to $b_+$ would have to decrease somewhere in this interval, which is impossible. With $v>0$, no travelling front has its dense side upstream.

The motion of small disturbances shows what holds the allowed front together. On a plateau of occupation $b$ I write $c=b+\epsilon$ and keep terms linear in $\epsilon$:
\begin{equation}
\epsilon_t+v(1-2b)\epsilon_x=D\epsilon_{xx}.
\end{equation}
For a localised $\epsilon$ with nonzero integral, multiplication by $x$ and integration by parts show that its centroid moves at $v(1-2b)$. Relative to the front, the two plateau speeds are
\begin{equation}
v(1-2c_1)-s=v(c_2-c_1),\qquad
v(1-2c_2)-s=-v(c_2-c_1).
\end{equation}
Disturbances on both sides approach the front at the same relative speed $v(c_2-c_1)$. This convergence steepens the profile and diffusion spreads it. Their balance sets the length \eqref{length}, which is $2D$ divided by the approach speed.

\section*{Width in terms of the hops}

From \eqref{coefficients}, $D/v=a/(2\tanh u)$, and \eqref{length} becomes
\begin{equation}
\ell=\frac{a}{(c_2-c_1)\tanh u}.
\label{hoplength}
\end{equation}
The rate $\Gamma$ has cancelled. At given $a$, $u$ and plateaus, the barrier and the attempt frequency affect the speed of the front but not its width. Premise 5 now takes the explicit form $(c_2-c_1)^2\tanh^2u\ll1$.

For a width that can be read from a profile, I take the distance $w$ over which $c$ passes from one tenth to nine tenths of the step. By \eqref{logform}, $\theta$ runs from $-\ln 9$ to $\ln 9$ over this distance. Since $\theta=2\xi/\ell$,
\begin{equation}
w=\ell\ln 9.
\label{width}
\end{equation}

\section*{Numerical illustration: a vacancy front in a TaO$_x$ model}

I take a model vacancy sublattice for a TaO$_x$ film at 700 K, with $c_1=$ 0.1 on the left and $c_2=$ 0.5 on the right. The remaining parameters are assumed: plane spacing $a=$ 0.3 nm, vacancy charge $Q=$ 2 elementary charges, local field $E=$ 0.05 V/nm, barrier $W=$ 1.0 eV and attempt frequency $\nu=$ 10 ps$^{-1}$. The results belong to this model.

Equation \eqref{rates} gives $u=$ 0.249 and $\Gamma=$ 631 ms$^{-1}$. From \eqref{coefficients} I then obtain
\begin{itemize}
\item the drift velocity of an isolated vacancy, $v=$ 95.2 $\mu$m/s;
\item the diffusion coefficient, $D=$ 0.0586 $\mu$m$^2$/s.
\end{itemize}

The front speed from \eqref{speed} is $s=$ 38.1 $\mu$m/s, which is 0.400 of $v$. It is positive, so the front moves along $+x$ and the dilute region replaces the dense one. The fluxes agree with this direction: the dense plateau carries away $c_2(1-c_2)=$ 0.250 in units of $v$, while the dilute plateau supplies $c_1(1-c_1)=$ 0.0900.

Equation \eqref{hoplength} gives $\ell=$ 3.08 nm, and \eqref{width} gives $w=$ 6.76 nm. The occupation is 0.148 at $\xi=-\ell$, 0.300 at the centre and 0.452 at $\xi=\ell$. The expansion parameter $(a/\ell)^2$ is 0.0095, below one hundredth.

Over an assumed path of 100 nm the centre of the front travels for 2.63 ms. The part of the profile between one tenth and nine tenths of the step passes a fixed plane in 0.178 ms, and the occupation of that plane falls as it passes.